# Scaling of hydrogenic levels and the unit magnetic field of a donor

## The ground state without fields

Take one electron of mass \(m=\mu m_e\), bound to a fixed charge \(+Ze\) in a medium of relative permittivity \(\varepsilon\). With \(k=Ze^2/(4\pi\varepsilon_0\varepsilon)\), the Hamiltonian is

\[
H_0=-\frac{\hbar^2}{2m}\nabla^2-\frac{k}{r}.
\]

Try \(\psi=e^{-r/a}\) with an unknown length \(a\). For a function of \(r\) alone, \(\nabla^2\psi=\psi''+2\psi'/r\), so

\[
\nabla^2\psi=\left(\frac1{a^2}-\frac{2}{ar}\right)\psi,\qquad
H_0\psi=\left[-\frac{\hbar^2}{2ma^2}+\frac1r\left(\frac{\hbar^2}{ma}-k\right)\right]\psi .
\]

This is an eigenvalue equation if the \(1/r\) terms cancel. That fixes the length, and the energy follows:

\[
a^*=\frac{\hbar^2}{mk}=a_0\frac{\varepsilon}{Z\mu},\qquad
E_{1s}=-\frac{\hbar^2}{2ma^{*2}}=-\frac{E^*}{2},\qquad
E^*=\frac{\hbar^2}{ma^{*2}}=E_h\frac{Z^2\mu}{\varepsilon^2}.
\]

Here \(a_0\) and \(E_h\) are the Bohr radius and the Hartree energy, the values for \(Z=\mu=\varepsilon=1\). The energy carries one power of \(\mu\), not two: \(1/a^{*2}\) supplies \(\mu^2\), and the prefactor \(1/m\) removes one power.

A light electron in a polarizable medium therefore has a large orbit and a small binding energy. This length and this energy also set the scales against which external fields are measured.

## Scaling with both fields present

Let uniform static fields \(B\) and \(F\) point along \(z\). The electron has charge \(-e\), with \(e>0\), so its kinetic momentum is \(\mathbf p+e\mathbf A\) and its electric potential energy is \(+eFz\). Leaving spin aside for now,

\[
H=\frac{(\mathbf p+e\mathbf A)^2}{2m}-\frac{k}{r}+eFz,\qquad
\mathbf A=\frac B2(-y,x,0).
\]

The choice of gauge does not affect the energies. If \(\mathbf A\) is replaced by \(\mathbf A+\nabla\chi\), with \(\chi\) independent of time, and \(\psi\) by \(e^{-ie\chi/\hbar}\psi\), the derivative of the phase gives \(-e\nabla\chi\), which cancels the added \(+e\nabla\chi\).

Now write \(\mathbf r=a^*\boldsymbol\rho\), with \(\boldsymbol\rho=(\xi,\eta,\zeta)\). Derivatives gain a factor \(1/a^*\), while \(\mathbf A\) gains a factor \(a^*\):

\[
\mathbf p+e\mathbf A=\frac{\hbar}{a^*}\left[-i\nabla_\rho+\boldsymbol\alpha\right],\qquad
\boldsymbol\alpha=\frac\gamma2(-\eta,\xi,0),\qquad
\gamma=\frac{eBa^{*2}}{\hbar}.
\]

The kinetic prefactor is \(\hbar^2/(ma^{*2})=E^*\). The Coulomb prefactor is \(k/a^*\), and since \(k=\hbar^2/(ma^*)\), it is also \(E^*\). The electric term is \(eFa^*\zeta=E^*\varphi\zeta\), with \(\varphi=eFa^*/E^*\).

To expand the square, note that \(\nabla_\rho\cdot\boldsymbol\alpha=0\), so the two cross terms are equal. With \(\ell_z=-i(\xi\partial_\eta-\eta\partial_\xi)\),

\[
2\boldsymbol\alpha\cdot(-i\nabla_\rho)=\gamma\ell_z,\qquad
\boldsymbol\alpha^2=\frac{\gamma^2}{4}(\xi^2+\eta^2).
\]

Hence \(H=E^*h\), where

\[
h=-\frac12\nabla_\rho^2-\frac1\rho+\frac\gamma2\ell_z
+\frac{\gamma^2}{8}(\xi^2+\eta^2)+\varphi\zeta .
\]

No material parameter is left in \(h\) apart from the two field ratios. For each level there is a function \(f\), the same for all \(Z,\mu,\varepsilon\), such that

\[
E=E^*f\!\left(\frac B{B^*},\frac F{F^*}\right),
\]
\[
B^*=\frac{\hbar}{ea^{*2}}=B_0\frac{Z^2\mu^2}{\varepsilon^2},\qquad
F^*=\frac{E^*}{ea^*}=F_0\frac{Z^3\mu^2}{\varepsilon^3}.
\]

The constants \(B_0\) and \(F_0\) are the atomic units of magnetic and electric field. In \(F^*\), the energy gives \(Z^2\mu/\varepsilon^2\) and the inverse length gives another \(Z\mu/\varepsilon\).

With \(F\ne0\), the potential falls without limit as \(z\to-\infty\), and the levels become resonances that can ionize. Stretching the coordinates by a real positive factor preserves the outgoing-wave condition, so their complex energies scale in the same way.

## What the unit magnetic field means

Two physical quantities give \(\gamma\) a direct reading. The magnetic length is \(l_B=\sqrt{\hbar/(eB)}\), and the cyclotron energy is \(\hbar\omega_c=\hbar eB/m\). Substituting \(B=\gamma\hbar/(ea^{*2})\),

\[
l_B=\frac{a^*}{\sqrt\gamma},\qquad
\hbar\omega_c=\gamma\frac{\hbar^2}{ma^{*2}}=\gamma E^* .
\]

At \(\gamma=1\) the magnetic length equals the orbit radius, and the cyclotron energy equals \(E^*\), which is two effective Rydbergs. The condition \(\hbar\omega_c=E^*/2\), one Rydberg, is a different convention and gives half the field.

## Weak magnetic field: leading shift

For the ground state at \(F=0\), the linear term vanishes because \(\ell_z\psi_0=0\), where \(\psi_0=\pi^{-1/2}e^{-\rho}\). What remains is \(\gamma^2V\), with

\[
V=\frac{\xi^2+\eta^2}{8}=\frac{\rho^2\sin^2\theta}{8}.
\]

Radial averages in \(\psi_0\) are

\[
\langle\rho^n\rangle=4\int_0^\infty\rho^{n+2}e^{-2\rho}\,d\rho=\frac{(n+2)!}{2^{n+1}} .
\]

Thus \(\langle\rho^2\rangle=3\). Two of the three equal Cartesian parts give \(\langle\xi^2+\eta^2\rangle=2\), and \(e_1=\langle V\rangle=1/4\). The leading result is

\[
E_{1s}\simeq E^*\left(-\frac12+\frac{\gamma^2}{4}\right).
\]

In physical units the shift is \(e^2a^{*2}B^2/(4m)\), so its coefficient scales as \(\varepsilon^2/(Z^2\mu^3)\).

This expression is also a variational upper bound at any \(\gamma\), since it is the expectation value of \(h\) in the normalized function \(\psi_0\).

## The first correction to that shift

To see where the quadratic law stops being useful, we need the \(\gamma^4\) term. Write the first-order change of the wave function as \(\gamma^2g\psi_0\). With \(h_0=-\tfrac12\nabla_\rho^2-1/\rho\) and \(e_0=-1/2\), the terms of order \(\gamma^2\) in the eigenvalue equation give

\[
(h_0-e_0)g\psi_0=-(V-e_1)\psi_0 .
\]

On the left, the terms in which \(g\) is not differentiated cancel, because \(h_0\psi_0=e_0\psi_0\). Using \(\nabla_\rho\psi_0=-\hat{\boldsymbol\rho}\,\psi_0\),

\[
(h_0-e_0)g\psi_0=\left(-\frac12\nabla_\rho^2g+\partial_\rho g\right)\psi_0,
\]

and therefore

\[
\frac12\nabla_\rho^2g-\partial_\rho g=V-\frac14 .
\]

Let \(P_2=(3\cos^2\theta-1)/2\). Then \(1-P_2=\tfrac32\sin^2\theta\), so \(V=\rho^2(1-P_2)/12\). This suggests \(g=g_0(\rho)+g_2(\rho)P_2\), with the separate equations

\[
\frac12g_0''+\frac{g_0'}\rho-g_0'=\frac{\rho^2}{12}-\frac14,
\]
\[
\frac12g_2''+\frac{g_2'}\rho-\frac{3g_2}{\rho^2}-g_2'=-\frac{\rho^2}{12}.
\]

Insert \(b\rho^3+c\rho^2\) into each. The left side of the first becomes \(-3b\rho^2+(6b-2c)\rho+3c\), which requires \(b=-1/36\) and \(c=-1/12\); the constant \(3c=-1/4\) then agrees. The left side of the second becomes \(-3b\rho^2+(3b-2c)\rho\), which requires \(b=1/36\) and \(c=1/24\). Thus

\[
g_0=-\frac{\rho^3}{36}-\frac{\rho^2}{12},\qquad
g_2=\frac{\rho^3}{36}+\frac{\rho^2}{24}.
\]

Projecting the next order of the eigenvalue equation onto \(\psi_0\) gives \(e_2=\langle(V-e_1)g\rangle\). The angular averages are \(\langle P_2\rangle=0\) and \(\langle P_2^2\rangle=1/5\), so

\[
e_2=\frac{\langle\rho^2g_0\rangle}{12}-\frac{\langle\rho^2g_2\rangle}{60}-\frac{\langle g_0\rangle}{4}.
\]

The required moments are \(\langle\rho^3\rangle=15/2\), \(\langle\rho^4\rangle=45/2\) and \(\langle\rho^5\rangle=315/4\). They give

\[
\langle\rho^2g_0\rangle=-\frac{35}{16}-\frac{15}{8}=-\frac{65}{16},\qquad
\langle\rho^2g_2\rangle=\frac{35}{16}+\frac{15}{16}=\frac{25}{8},
\]
\[
\langle g_0\rangle=-\frac5{24}-\frac14=-\frac{11}{24}.
\]

Consequently,

\[
e_2=-\frac{65}{192}-\frac{10}{192}+\frac{22}{192}=-\frac{53}{192},
\]
\[
E_{1s}=E^*\left(-\frac12+\frac{\gamma^2}{4}-\frac{53}{192}\gamma^4+\cdots\right).
\]

The correction is negative because the field squeezes the wave function, which reduces the cost of the quadratic term. Relative to the leading shift its size is \((53/48)\gamma^2\approx1.10\,\gamma^2\). It reaches 10% near \(\gamma=0.30\) and exceeds the leading shift at \(\gamma=1\). The unit field is thus outside the useful range of these two terms.

A diagonalization at \(\gamma=0.02\) gives \((E-E_0)/(E^*\gamma^2)=0.24989\), where \(E_0\) is the zero-field energy. The expansion predicts \(0.25-0.276\times0.0004=0.24989\).

## A second limit: weak electric field

At \(B=0\) the perturbation is \(\varphi\rho\cos\theta\). Its average vanishes by parity, so the first energy shift is quadratic. The same method, with the wave-function change \(\varphi g\psi_0\), gives

\[
\frac12\nabla_\rho^2g-\partial_\rho g=\rho\cos\theta .
\]

For \(g=(b\rho^2+c\rho)\cos\theta\), the left side is \((2b-c-2b\rho)\cos\theta\). Hence \(b=-1/2\), \(c=-1\), and

\[
\langle\rho\cos\theta\,g\rangle=-\frac13\left(\langle\rho^2\rangle+\frac12\langle\rho^3\rangle\right)
=-\frac13\left(3+\frac{15}{4}\right)=-\frac94 .
\]

The shift is \(-\tfrac94E^*(F/F^*)^2\). Since \(E^*/F^{*2}=e^2a^{*2}/E^*\), its coefficient scales as \(\varepsilon^4/(Z^4\mu^3)\). This is the quadratic term of the resonance energy; it contains no ionization rate.

## The GaAs donor

A shallow donor in GaAs has \(Z=1\). Its extra electron moves with the conduction-band mass and sees the donor charge screened by the crystal. The mass ratio is about 0.067 and the static permittivity lies between about 12 and 13. As model inputs we take \(\mu=0.067\) and choose \(\varepsilon=12.6\) within that range. The length and energy are

\[
a^*=0.052918\ \text{nm}\times\frac{12.6}{0.067}=9.95\ \text{nm},
\]
\[
E^*=27.211\ \text{eV}\times\frac{0.067}{12.6^2}=11.48\ \text{meV}.
\]

The effective Rydberg is half of this, 5.74 meV. The unit magnetic field is

\[
B^*=2.3505\times10^5\ \text{T}\times\left(\frac{0.067}{12.6}\right)^2=6.65\ \text{T}.
\]

Hydrogen would need \(2.35\times10^5\) T to reach the same ratio. The donor orbit is about 188 times wider, and the unit field falls by the square of that factor, about \(3.5\times10^4\).

How firm is the figure of 6.6 T? Taking the logarithm of \(B^*\propto\mu^2/\varepsilon^2\) and differentiating,

\[
\frac{\delta B^*}{B^*}\simeq2\left(\frac{\delta\mu}{\mu}-\frac{\delta\varepsilon}{\varepsilon}\right).
\]

A change of 0.001 in \(\mu\) moves the field by 3%, or 0.2 T. With \(\mu\) held fixed, \(\varepsilon=12.4\) gives 6.86 T and \(\varepsilon=12.9\) gives 6.34 T. "Near 6.6 T" is therefore an estimate good to about half a tesla (6.15 to 7.07 T when both inputs move together) for \(\varepsilon\) between 12.4 and 12.9 and \(\mu\) within about 0.001 of 0.067. The alternative marker, a cyclotron energy of one Rydberg, lies at 3.3 T.

## The level at the unit field

Since the two-term expansion fails at \(\gamma=1\), the energy there comes from diagonalization:

\[
E_{1s}(B^*)=-0.33117\,E^*=-3.80\ \text{meV}.
\]

The leading formula gives \(-0.25E^*\), which respects the upper bound but overestimates the shift by 48% of its computed value. Adding the \(\gamma^4\) term gives \(-0.526E^*\), below the zero-field level, so the predicted shift has the wrong sign.

The level has risen by 1.94 meV, yet the electron is more strongly bound. Binding must be measured from the lowest energy of an electron free of the donor but still in the magnetic field. Without the Coulomb term, \(h\) describes free motion along \(z\) and a two-dimensional oscillator of frequency \(\gamma/2\), because \(\tfrac12(\gamma/2)^2=\gamma^2/8\). With the linear term, the transverse energies are

\[
\frac\gamma2(2n+|m_l|+1)+\frac\gamma2m_l,\qquad n=0,1,2,\ldots
\]

Their minimum is \(\gamma/2\), reached for \(n=0\) and \(m_l\le0\). In physical units this is \(\hbar\omega_c/2\), the lowest Landau level. At the unit field it lies at 5.74 meV, so the binding energy is

\[
5.74-(-3.80)=9.54\ \text{meV},
\]

or 9.545 meV before rounding, compared with 5.74 meV at zero field.

The variational bound shows that this increase is no accident of the numerical example:

\[
\frac{E_{\rm bind}}{E^*}\ge\frac\gamma2+\frac12-\frac{\gamma^2}{4}
=\frac12+\frac{\gamma(2-\gamma)}4 .
\]

The right side exceeds \(1/2\) for \(0<\gamma<2\).

The lowest level with \(m_l=-1\) lies at \(+0.0434E^*\) at the unit field. Although positive, this energy is below the threshold \(0.5E^*\), so the state is bound. Its distance from the ground state is \((0.0434+0.3312)E^*\approx4.30\) meV, with spin unchanged.

For the electric field, the donor's unit is

\[
F^*=\frac{11.484\ \text{meV}}{e\times9.952\ \text{nm}}=1.154\times10^6\ \text{V/m}.
\]

At one tenth of this field and \(B=0\), the quadratic term alone is \(-2.25\times0.01\times11.484=-0.258\) meV. This field is not weak. On the negative \(\zeta\) axis the potential is \(-1/|\zeta|-\varphi|\zeta|\), whose maximum lies at \(|\zeta|=1/\sqrt\varphi\) and has the value \(-2\sqrt\varphi\). At \(\varphi=0.1\) this is \(-0.63\), below the unperturbed level at \(-0.5\). The number therefore illustrates the size of the quadratic term only; higher orders and ionization were not computed. It also refers to one isolated donor. This field is about 1.2 kV/cm, whereas in bulk n-type GaAs at low temperature free carriers empty shallow donors by impact ionization at fields of order 10 V/cm or less, a process outside this model. With \(B=B^*\) parallel to \(F\), the computed coefficient changes from \(-2.25\) to \(-1.198\), so the donor is less polarizable along the fields. A tighter orbit is a plausible reason, but that explanation has not been tested separately.

## Numerical evidence for the scaling

The scaled and unscaled operators were compared on a complex trial function with both fields finite. The unscaled Hamiltonian was also diagonalized for six choices of \((Z,\mu,\varepsilon)\), in bases whose lengths did not follow the scaling law. The tests covered the zero-field energy, the levels with \(m_l=0\) and \(-1\) at the unit magnetic field, and the quadratic electric response. After scaling, the largest relative difference from hydrogen was \(3.5\times10^{-8}\).

A further test found the donor's unit field without using the formula for \(B^*\). It searched for the field at which the donor's ratio \(E_{1s}(B)/E_{1s}(0)\) equals hydrogen's at \(B_0\), and found 6.646 T. These and the other values appear in the numerical output.

## Where the scaling needs care

**Spin.** The Zeeman splitting is \(g\mu_BB\), where \(\mu_B=e\hbar/(2m_e)\) contains the free-electron mass. Since \(\hbar eB/m=\gamma E^*\),

\[
g\mu_BB=\frac{g\mu}{2}\gamma E^* .
\]

The product \(g\mu\) remains as a separate material parameter. The energies above therefore omit spin, and the function \(f\) does not include its splitting.

**A moving nucleus.** In free hydrogen, replacing \(m_e\) by the reduced mass is correct for the internal levels without fields, but not in general with a magnetic field. Let the nucleus have mass \(M\) and charge \(+e\), and take zero total pseudomomentum, the conserved quantity that replaces the total momentum in a magnetic field; this is the analogue of a centre of mass at rest. The electron carries the fraction \(M/(M+m_e)\) of the internal angular momentum \(L_z\), and the nucleus carries \(m_e/(M+m_e)\). Their charges are opposite, so the linear magnetic energy is

\[
\frac{eBL_z}{2(M+m_e)}\left(\frac M{m_e}-\frac{m_e}M\right)
=\frac{eBL_z}{2}\left(\frac1{m_e}-\frac1M\right).
\]

The reduced mass would give a plus sign in the last bracket. The scaling law here assumes a fixed centre, which suits a donor ion held in a crystal.

**The crystal.** The donor model replaces the band structure by one isotropic, parabolic mass. This needs an orbit much wider than the lattice spacing; 10 nm against roughly half a nanometre satisfies that condition. The donors must also be far apart compared with \(a^*\), at densities well below \((0.25/a^*)^3\approx1.6\times10^{16}\ \text{cm}^{-3}\), and the level is occupied only at temperatures well below \(E^*/(2k_B)\approx67\) K. A static permittivity also assumes that the lattice polarization can follow the electron. The model leaves out the short-range potential of the particular donor atom, the coupling of the electron to lattice vibrations beyond static screening, and the change of mass with energy. These effects introduce further lengths or energies, so they need not follow the powers of \(Z\), \(\mu\) and \(\varepsilon\) found here. The digits quoted for the donor describe this model with its stated inputs, not the accuracy expected for a real sample.

## Calculated quantities

```
Input: donor mass ratio mu = 0.067
Input: donor relative permittivity eps = 12.6
Atomic unit of length a0 = 0.052918 nm
Atomic unit of energy Eh = 27.21139 eV
Atomic unit of magnetic field B0 = 2.35052e+05 T
Atomic unit of electric field F0 = 5.14221e+11 V/m
Donor ratio mu/eps = 0.005317
Donor radius a* = 9.952 nm
Donor energy unit E* = 11.484 meV
Donor Rydberg E*/2 = 5.742 meV
Donor unit magnetic field B* = 6.646 T
Unit field found by root search = 6.646 T
Field where cyclotron energy = Rydberg: 3.323 T
Donor unit electric field F* = 1.1540e+06 V/m
B* for eps = 12.4: 6.862 T
B* for eps = 12.9: 6.341 T
Magnetic length at unit field = 9.952 nm
Cyclotron energy at unit field = 11.484 meV
Scaled 1s energy at B = 0: -0.500000 E*
Scaled 1s energy at B = B*: -0.33117 E*
Scaled lowest m_l = -1 energy at B*: 0.04340 E*
Donor 1s energy at B = 0: -5.742 meV
Donor 1s energy at B = B*: -3.803 meV
Lowest Landau level at B*: 5.742 meV
Donor binding energy at B*: 9.545 meV
Weak-field coefficient of gamma^2 = 0.24989 E*
Coefficient of (F/F*)^2 at B = 0: -2.25000 E*
Coefficient of (F/F*)^2 at B = B*: -1.19845 E*
Second-order shift at F = 0.1 F*, B = 0: -0.2584 meV
Largest relative spread over 6 systems = 3.5e-08 (no unit)
Change of 1s energy at B* in larger basis = 6.4e-10 E*
```
